# Random ions can enter channels and deepen an implant tail: a numerical check

```python
"""
Result under test: transverse scattering that preserves phase-space volume obeys
    k_in / k_out = (channelled volume) / (random volume),
so ions that start random are captured into channels and feed a deep implant tail.
k_in, k_out : capture and dechannelling rates per path length (1/nm)
A = k_in*R_r, B = k_out*R_c, with R_r, R_c the random and channelled ranges (nm)
tau : fraction of the energy loss that occurs while channelled
Two-state tail for rare capture: P(>tau) = A*(1-tau)*exp(-B*tau).
Example: carbon ions in diamond near a <110> axis. Energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.special import iv

# ---------- material and ion ----------
Z = 6
MASS_U = 12.0
E0, E_CUT = 1.0e5, 5.0e3
LATTICE = 0.3567                    # rough typical value
VIBRATION = 0.004                   # rough one-dimensional rms amplitude
CHANNEL_STOPPING = 0.5              # chosen ratio of electronic stopping powers
OPENNESS = 0.1                      # chosen close-collision factor in the channel
TILT = np.radians(7.0)
RESERVOIR = np.radians(15.0)        # chosen cone of the two-state estimate
STEP = 1.0
IONS = 40000
DOSE = 1.0e12                       # ions per cm2
DISPLACEMENT_ENERGY = 45.0          # rough typical value

e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
bohr = const.physical_constants["Bohr radius"][0] * 1e9
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
mass_ratio = MASS_U * const.atomic_mass / const.m_e
K = Z * Z * e2
density = 8 / LATTICE**3
spacing = LATTICE / np.sqrt(2)
screening = 0.8853 * bohr / np.sqrt(2 * Z**(2 / 3))


def electronic_stopping(energy):
    """Lindhard velocity-proportional stopping, eV/nm."""
    speed = np.sqrt(energy / (mass_ratio * rydberg))
    factor = Z**(7 / 6) * Z / (2 * Z**(2 / 3))**1.5
    return 8 * np.pi * e2 * bohr * density * factor * speed


def nuclear_stopping(energy):
    """Universal (ZBL) nuclear stopping for equal masses, eV/nm."""
    charge = 2 * Z**0.23
    eps = 32.53 * energy / 1000 / (2 * Z * Z * charge)
    reduced = np.log(1 + 1.1383 * eps) / (
        2 * (eps + 0.01321 * eps**0.21226 + 0.19593 * np.sqrt(eps)))
    return 0.1 * 8.462 * Z * Z / (2 * charge) * reduced * density


def collision_data(energy):
    """Coulomb strength, lowest transfer and rate that reproduce S_n."""
    strength = np.pi * K**2 * density / energy
    lowest = energy * np.exp(-nuclear_stopping(energy) / strength)
    return strength, lowest, strength * (1 / lowest - 1 / energy)


# ---------- two-body test of the collision law ----------
def two_body(impact):
    """Coulomb collision of equal masses (mass 1): transfer and lab angle."""
    speed = np.sqrt(2 * E0)

    def motion(_, y):
        gap = y[0:2] - y[2:4]
        force = K * gap / np.sum(gap**2)**1.5
        return np.concatenate([y[4:8], force, -force])

    start = [-5.0, impact, 0, 0, speed, 0, 0, 0]
    end = solve_ivp(motion, (0, 10 / speed), start, method="DOP853",
                    rtol=1e-9, atol=1e-10, max_step=0.05 / speed).y[:, -1]
    return 0.5 * np.sum(end[6:8]**2), np.arctan2(end[5], end[4])


impact_test = 0.005
transfer_test, angle_test = two_body(impact_test)
area_formula = np.pi * K**2 / E0 * (1 / transfer_test - 1 / E0)
assert abs(area_formula / (np.pi * impact_test**2) - 1) < 0.01
assert abs(E0 * np.sin(angle_test)**2 / transfer_test - 1) < 0.01

# ---------- string potential and channelled phase-space volume ----------
cell = 1 / np.sqrt(density * spacing)
soft2 = 2 * VIBRATION**2
b2 = 3 * screening**2


def potential(r2):
    return K / spacing * np.log(1 + b2 / (r2 + soft2))


E_crit = potential(screening**2)
axis = (np.arange(600) + 0.5) / 600 * cell - cell / 2
r2_grid = axis[:, None]**2 + axis[None, :]**2
psi2 = np.mean(np.maximum(E_crit - potential(r2_grid), 0)) / E0
psi = np.sqrt(psi2)

HALF_BOX = 0.15
PATH = 20.0


def string_trajectories(count, kicks, seed):
    """Uniform start in transverse phase space; count changes of class."""
    rng = np.random.default_rng(seed)
    pos = (rng.random((2, count)) - 0.5) * cell
    ang = (rng.random((2, count)) - 0.5) * 2 * HALF_BOX
    dz = 0.02

    def channelled():
        return E0 * np.sum(ang**2, axis=0) + potential(np.sum(pos**2, axis=0)) < E_crit

    before = channelled()
    for step in range(round(PATH / dz)):
        pos += 0.5 * dz * ang
        pos -= cell * np.rint(pos / cell)
        r2 = pos[0]**2 + pos[1]**2
        w = r2 + soft2
        ang += pos * (dz * K / spacing * b2 / E0 / (w * (w + b2)))
        if kicks and step % 10 == 0:
            variance = 5e-5 + 5e-3 * np.exp(-r2 / screening**2)
            ang += np.sqrt(variance * 10 * dz / 2) * rng.standard_normal((2, count))
        ang -= 2 * HALF_BOX * np.rint(ang / (2 * HALF_BOX))
        pos += 0.5 * dz * ang
        pos -= cell * np.rint(pos / cell)
    after = channelled()
    return before.sum(), np.sum(before & ~after), np.sum(~before & after)


n_traj = 40000
n_chan, n_out, n_in = string_trajectories(n_traj, True, 1)
p_out, p_in = n_out / n_chan, n_in / (n_traj - n_chan)
volume_fraction = np.pi * psi2 / (2 * HALF_BOX)**2
volume_ratio = volume_fraction / (1 - volume_fraction)
assert abs(n_in - n_out) < 5 * np.sqrt(n_in + n_out)
assert abs(p_in / p_out / volume_ratio - 1) < 0.2    # counting noise
quiet_chan, quiet_out, quiet_in = string_trajectories(15000, False, 2)
p_out_quiet = quiet_out / quiet_chan
p_in_quiet = quiet_in / (15000 - quiet_chan)
assert p_out_quiet < 0.1 * p_out and p_in_quiet < 0.1 * p_in

# ---------- ranges and two-state model ----------
def stop_random(energy):
    return electronic_stopping(energy) + nuclear_stopping(energy)


R_random = quad(lambda e: 1 / stop_random(e), E_CUT, E0)[0]
R_electronic = quad(lambda e: 1 / electronic_stopping(e), E_CUT, E0)[0]
R_channel = R_electronic / CHANNEL_STOPPING
R_left = quad(lambda e: 1 / stop_random(e), 1.0, E_CUT)[0]
z_deep = R_electronic + STEP + R_left
k_out = OPENNESS / R_channel * quad(
    lambda e: collision_data(e)[2] / (CHANNEL_STOPPING * electronic_stopping(e)),
    E_CUT, E0)[0]
solid_channel = 2 * np.pi * (1 - np.cos(psi))
solid_total = 2 * np.pi * (1 - np.cos(RESERVOIR))
k_in = k_out * solid_channel / (solid_total - solid_channel)
A, B = k_in * R_random, k_out * R_channel
tau_deep = (z_deep - R_random) / (R_channel - R_random)


def occupation_density(t, leave, back):
    """Density of the fraction t spent in the state not occupied at the start."""
    x = 2 * np.sqrt(leave * back * t * (1 - t))
    bracket = leave * iv(0, x) + np.sqrt(leave * back * (1 - t) / t) * iv(1, x)
    return np.exp(-leave * (1 - t) - back * t) * bracket


def tail_random_start(a, b, tau):
    return quad(occupation_density, tau, 1, args=(a, b), epsabs=1e-13)[0]


def tail_aligned_start(a, b, tau):
    return 1 - quad(occupation_density, 1 - tau, 1, args=(b, a), epsabs=1e-13)[0]


for a_test, b_test in ((A, B), (1.7, 2.9)):
    for phi in (0.0, 0.8, 5.0):
        generator = np.array([[-a_test, b_test], [a_test, -b_test - phi]])
        direct = expm(generator)[:, 0].sum()
        formula = np.exp(-a_test) + quad(
            lambda t: np.exp(-phi * t) * occupation_density(t, a_test, b_test), 0, 1)[0]
        assert abs(direct - formula) < 1e-7

tail_exact = tail_random_start(A, B, tau_deep)
tail_single = A * (1 - tau_deep) * np.exp(-B * tau_deep)
weak = A / 100
weak_single = weak * (1 - tau_deep) * np.exp(-B * tau_deep)
assert abs(tail_random_start(weak, B, tau_deep) / weak_single - 1) < 2e-3
aligned_oneway = np.exp(-B * tau_deep)
assert abs(tail_aligned_start(0.0, B, tau_deep) - aligned_oneway) < 1e-8
aligned_reversible = tail_aligned_start(A, B, tau_deep)


# ---------- implant simulation without the two-state assumption ----------
def implant(channel, openness, growing_cone, seed):
    """Return depth at the cut-off energy and whether each ion was ever channelled."""
    rng = np.random.default_rng(seed)
    direction = np.tile([np.sin(TILT), 0.0, np.cos(TILT)], (IONS, 1))
    energy = np.full(IONS, E0)
    depth = np.zeros(IONS)
    captured = np.zeros(IONS, dtype=bool)
    depths, histories = [], []
    while energy.size:
        width = psi * np.sqrt(E0 / energy) if growing_cone else np.full(energy.size, psi)
        cone = np.cos(width)
        inside = (direction[:, 2] > cone) & channel
        captured |= inside
        depth += STEP * direction[:, 2]
        loss = STEP * electronic_stopping(energy) * np.where(inside, CHANNEL_STOPPING, 1.0)
        _, lowest, rate = collision_data(energy)
        hit = np.flatnonzero(rng.random(energy.size) < 1 - np.exp(-rate * STEP))
        e_hit, old = energy[hit], direction[hit]
        inverse = 1 / e_hit + rng.random(hit.size) * (1 / lowest[hit] - 1 / e_hit)
        sin2 = np.clip(1 / (inverse * e_hit), 0, 1)
        side = rng.standard_normal((hit.size, 3))
        side -= np.sum(side * old, axis=1)[:, None] * old
        side /= np.linalg.norm(side, axis=1)[:, None]
        new = np.sqrt(1 - sin2)[:, None] * old + np.sqrt(sin2)[:, None] * side
        touches = (inside[hit] | (new[:, 2] > cone[hit])) & channel
        accept = ~touches | (rng.random(hit.size) < openness)
        direction[hit[accept]] = new[accept]
        loss[hit[accept]] += (sin2 * e_hit)[accept]
        energy -= loss
        active = (energy > E_CUT) & (depth > 0)
        depths.append(depth[~active])
        histories.append(captured[~active])
        direction, energy = direction[active], energy[active]
        depth, captured = depth[active], captured[active]
    return np.concatenate(depths), np.concatenate(histories)


assert TILT > psi                                  # every ion starts outside the cone
z_one, _ = implant(False, 1.0, False, 11)
z_rev, seen_rev = implant(True, OPENNESS, False, 12)
z_grow, _ = implant(True, OPENNESS, True, 13)
z_open, _ = implant(True, 3 * OPENNESS, False, 14)
deep_one, deep_rev, deep_grow, deep_open = [
    int(np.sum(z > z_deep)) for z in (z_one, z_rev, z_grow, z_open)]
assert deep_one == 0
assert deep_rev > 25
assert np.all(seen_rev[z_rev > z_deep])
assert deep_grow > deep_rev

# ---------- sizes of neglected effects ----------
electron_angle = np.degrees(np.sqrt(np.log(E0 / E_CUT) / mass_ratio))
nuclear_energy = quad(lambda e: nuclear_stopping(e) / stop_random(e), E_CUT, E0)[0]
displacements = 0.8 * nuclear_energy / (2 * DISPLACEMENT_ENERGY)
damage = displacements * DOSE * 1e-14 / (R_random * density)

# ---------- output ----------
print(f"Ion energy {E0/1000:.0f} keV, cut-off {E_CUT/1000:.0f} keV, tilt {np.degrees(TILT):.1f} deg")
print(f"Lattice constant {LATTICE} nm, string spacing {spacing:.4f} nm")
print(f"Atomic density {density:.1f} nm^-3, screening length {screening:.4f} nm")
print(f"Vibration amplitude (rough) {VIBRATION} nm")
print(f"Critical transverse energy {E_crit:.0f} eV")
print(f"Effective critical angle at start {np.degrees(psi):.2f} deg")
print(f"Electronic stopping at start {electronic_stopping(E0):.0f} eV/nm")
print(f"Nuclear stopping at start {nuclear_stopping(E0):.0f} eV/nm")
print(f"Channel/random electronic stopping (chosen) {CHANNEL_STOPPING}")
print(f"Close-collision factor in channel (chosen) {OPENNESS}")
print(f"Two-body test: transfer {transfer_test:.0f} eV, lab angle {np.degrees(angle_test):.2f} deg")
print(f"String test: {n_traj} ions, path {PATH:.0f} nm, initially channelled {n_chan}")
print(f"String test: ions out {n_out}, ions in {n_in}")
print(f"Probability out {p_out:.3f}, probability in {p_in:.4f}")
print(f"Probability ratio in/out {p_in/p_out:.4f}, volume ratio {volume_ratio:.4f}")
print(f"Kicks off: probability out {p_out_quiet:.4f}, in {p_in_quiet:.5f}")
print(f"Random range R_r {R_random:.0f} nm (path to cut-off)")
print(f"Electronic-only random range {R_electronic:.0f} nm")
print(f"Channelled range R_c {R_channel:.0f} nm")
print(f"Mean random range left below cut-off {R_left:.1f} nm")
print(f"Deep limit {z_deep:.0f} nm, tau there {tau_deep:.3f}")
print(f"Reservoir cone (chosen) {np.degrees(RESERVOIR):.0f} deg")
print(f"Channel solid angle {solid_channel:.5f} sr, reservoir {solid_total:.4f} sr")
print(f"k_out {k_out:.5f} nm^-1, k_in {k_in:.3e} nm^-1")
print(f"A {A:.4f}, B {B:.3f} (dimensionless)")
print(f"Two-state deep fraction, random start: full {100*tail_exact:.3f} %")
print(f"Two-state deep fraction, random start: one capture {100*tail_single:.3f} %")
print(f"Two-state deep fraction, aligned start: one-way {100*aligned_oneway:.2f} %")
print(f"Two-state deep fraction, aligned start: reversible {100*aligned_reversible:.2f} %")
print(f"Implant simulation: {IONS} ions per run, step {STEP:.0f} nm")
print(f"One-way: deep ions {deep_one}, mean depth {z_one[z_one > 0].mean():.0f} nm, deepest {z_one.max():.0f} nm")
print(f"Reversible: deep ions {deep_rev}, deepest {z_rev.max():.0f} nm")
print(f"Reversible: ever channelled {100*seen_rev.mean():.2f} %")
print(f"Reversible: deep fraction {100*deep_rev/IONS:.3f} +- {100*np.sqrt(deep_rev)/IONS:.3f} %")
print(f"Dose {DOSE:.1e} cm^-2, deep dose {DOSE*deep_rev/IONS:.2e} cm^-2")
print(f"Cone growing as ion slows: deep fraction {100*deep_grow/IONS:.3f} %")
print(f"Close-collision factor {3*OPENNESS:.1f}: deep fraction {100*deep_open/IONS:.3f} %")
print(f"Electronic multiple scattering for free electrons at rest (low for this slow ion) {electron_angle:.2f} deg rms")
print(f"Displacement energy (rough) {DISPLACEMENT_ENERGY:.0f} eV, displacements per ion {displacements:.0f}")
print(f"Displaced fraction at this dose {damage:.1e}")
print("all tests passed")
```

Output:

```
Ion energy 100 keV, cut-off 5 keV, tilt 7.0 deg
Lattice constant 0.3567 nm, string spacing 0.2522 nm
Atomic density 176.3 nm^-3, screening length 0.0182 nm
Vibration amplitude (rough) 0.004 nm
Critical transverse energy 271 eV
Effective critical angle at start 2.53 deg
Electronic stopping at start 560 eV/nm
Nuclear stopping at start 82 eV/nm
Channel/random electronic stopping (chosen) 0.5
Close-collision factor in channel (chosen) 0.1
Two-body test: transfer 1063 eV, lab angle 5.92 deg
String test: 40000 ions, path 20 nm, initially channelled 2764
String test: ions out 1273, ions in 1329
Probability out 0.461, probability in 0.0357
Probability ratio in/out 0.0775, volume ratio 0.0728
Kicks off: probability out 0.0029, in 0.00000
Random range R_r 183 nm (path to cut-off)
Electronic-only random range 278 nm
Channelled range R_c 555 nm
Mean random range left below cut-off 13.9 nm
Deep limit 292 nm, tau there 0.294
Reservoir cone (chosen) 15 deg
Channel solid angle 0.00611 sr, reservoir 0.2141 sr
k_out 0.00472 nm^-1, k_in 1.386e-04 nm^-1
A 0.0254, B 2.620 (dimensionless)
Two-state deep fraction, random start: full 0.828 %
Two-state deep fraction, random start: one capture 0.830 %
Two-state deep fraction, aligned start: one-way 46.30 %
Two-state deep fraction, aligned start: reversible 46.93 %
Implant simulation: 40000 ions per run, step 1 nm
One-way: deep ions 0, mean depth 170 nm, deepest 272 nm
Reversible: deep ions 261, deepest 550 nm
Reversible: ever channelled 1.34 %
Reversible: deep fraction 0.652 +- 0.040 %
Dose 1.0e+12 cm^-2, deep dose 6.52e+09 cm^-2
Cone growing as ion slows: deep fraction 3.970 %
Close-collision factor 0.3: deep fraction 0.537 %
Electronic multiple scattering for free electrons at rest (low for this slow ion) 0.67 deg rms
Displacement energy (rough) 45 eV, displacements per ion 237
Displaced fraction at this dose 7.3e-05
all tests passed
```
